# Thermally averaged quantum reflection at a high abrupt band step

An electron that has enough energy to pass a conduction-band step can still be reflected by it. For a step of height $\Delta E_c\gg k_BT$, the flux-averaged transmission is, to leading order,

$$\langle D\rangle = 2\sqrt{\frac{\pi m_1k_BT}{m_2\,\Delta E_c}} ,$$

and the prefactor of the emission current then scales as $T^{5/2}$ instead of $T^2$. Two derivations follow. The first solves the scattering problem at each energy and then averages. The second takes the thermal average first, from an equilibrium density matrix, and uses detailed balance.

## Model and conventions

The interface is the plane $x=0$. Side 1 ($x<0$) is the low side, GaN, with effective mass $m_1$. Side 2 ($x>0$) is the high side, AlN, with effective mass $m_2$. Each side has one isotropic parabolic conduction valley with twofold spin degeneracy, and the bands are flat on both sides. Energies $E$ are measured from the band edge of side 1, so the band edge of side 2 lies at $\Delta E_c$.

The wave vector $\kappa$ parallel to the interface is conserved. On side 2 the kinetic energy splits into a normal part $\varepsilon=\hbar^2k_2^2/2m_2$ and a parallel part $\varepsilon_\parallel=\hbar^2\kappa^2/2m_2$. Energy conservation reads

$$\frac{\hbar^2k_1^2}{2m_1}+\frac{\hbar^2\kappa^2}{2m_1}=\Delta E_c+\varepsilon+\varepsilon_\parallel .$$

Since $\hbar^2\kappa^2/2m_1=(m_2/m_1)\varepsilon_\parallel$, the normal kinetic energy on side 1 is

$$\frac{m_1v_1^2}{2}=\Delta E_c+\varepsilon+\varepsilon_\parallel\left(1-\frac{m_2}{m_1}\right),\qquad v_1=\frac{\hbar k_1}{m_1}.$$

The normal velocity on side 2 is $v_2=\hbar k_2/m_2=\sqrt{2\varepsilon/m_2}$.

At the interface the envelope function $\psi$ and the quantity $\psi'/m$ are continuous. These conditions conserve the probability current.

The Fermi level $E_F$ lies below the band edge of side 2 by $\Phi=\Delta E_c-E_F\gg k_BT$. States with $E\ge\Delta E_c$ are therefore occupied with probability $e^{-(E-E_F)/k_BT}$. "Leading order" means the limit $k_BT/\Delta E_c\to0$ at fixed $m_1/m_2$.

The average $\langle D\rangle$ is the emission current from side 1 to side 2, divided by the current that would flow if every electron with $\varepsilon>0$ were transmitted.

## Route 1: match the waves, then average over energy

**Step 1: transmission at one energy.** For a wave incident from side 1,

$$\psi=e^{ik_1x}+r\,e^{-ik_1x}\ (x<0),\qquad \psi=t\,e^{ik_2x}\ (x>0).$$

The two continuity conditions give

$$1+r=t,\qquad v_1(1-r)=v_2t .$$

Their solution is

$$t=\frac{2v_1}{v_1+v_2},\qquad r=\frac{v_1-v_2}{v_1+v_2}.$$

The transmission probability is the ratio of transmitted to incident current:

$$D=\frac{v_2}{v_1}t^2=\frac{4v_1v_2}{(v_1+v_2)^2}=\frac{4s}{(1+s)^2},\qquad s=\frac{v_2}{v_1}.$$

The reflection is thus set by the mismatch of the normal velocities.

**Step 2: behaviour near threshold.** The Boltzmann factor confines $\varepsilon$ and $\varepsilon_\parallel$ to the order of $k_BT$. In this range $v_1$ tends to the constant $\sqrt{2\Delta E_c/m_1}$ in the leading-order limit, while $v_2$ grows from zero as $\sqrt{\varepsilon}$. Hence $s\ll1$ and

$$D\simeq4s\simeq4\sqrt{\frac{m_1\varepsilon}{m_2\,\Delta E_c}} .$$

The mass of the low side stands in the numerator, because a larger $m_1$ lowers $v_1$ and so reduces the mismatch.

**Step 3: the current integral.** Side 1 supplies the current density, with magnitude

$$J=2q\int\frac{d^2\kappa\,dk_1}{(2\pi)^3}\,v_1\,D\,e^{-(E-E_F)/k_BT}.$$

At fixed $\kappa$, $v_1\,dk_1=dE/\hbar$ and $dE=d\varepsilon$. On side 2, $E=\Delta E_c+\varepsilon+\varepsilon_\parallel$. Thus

$$J=\frac{q}{4\pi^3\hbar}\,e^{-\Phi/k_BT}\int d^2\kappa\,e^{-\hbar^2\kappa^2/2m_2k_BT}\int_0^\infty d\varepsilon\,D\,e^{-\varepsilon/k_BT}.$$

If $m_2>m_1$, states with large $\kappa$ have no propagating wave on side 1 and must be left out. Their Boltzmann weight is at most $\exp[-m_1\Delta E_c/((m_2-m_1)k_BT)]$, which vanishes faster than any power of $k_BT/\Delta E_c$. They do not affect the leading order.

The parallel integral equals $2\pi m_2k_BT/\hbar^2$. For $D=1$ the normal integral equals $k_BT$, and the reference current is

$$J_0=A_2T^2e^{-\Phi/k_BT},\qquad A_2=\frac{q\,m_2k_B^2}{2\pi^2\hbar^3}.$$

The Richardson constant $A_2$ contains the mass of the high side, because the parallel energy at the threshold is counted there.

**Step 4: the average.** With the threshold form of $D$,

$$\langle D\rangle=\int_0^\infty\frac{d\varepsilon}{k_BT}\,e^{-\varepsilon/k_BT}\,4\sqrt{\frac{m_1\varepsilon}{m_2\Delta E_c}}
=4\sqrt{\frac{m_1k_BT}{m_2\Delta E_c}}\;\Gamma\!\left(\tfrac32\right).$$

Since $\Gamma(3/2)=\sqrt\pi/2$, this is the stated result. The current is

$$J=J_0\langle D\rangle=\frac{q\sqrt{m_1m_2}}{\pi^{3/2}\hbar^3\sqrt{\Delta E_c}}\,(k_BT)^{5/2}\,e^{-\Phi/k_BT}.$$

For temperature-independent masses and step height, the prefactor scales as $T^{5/2}$: two powers come from the supply of electrons and half a power from the transmission.

## Route 2: equilibrium density matrix and detailed balance

**Step 1: reverse the question.** Let both sides share one Fermi level and one temperature. The net current is zero, so the flux from side 1 to side 2 equals the flux from side 2 to side 1. It is therefore enough to find the rate at which thermal electrons on the high side fall down the step.

**Step 2: turn the low side into a boundary condition.** An electron arriving from side 2 leaves on side 1 as the wave $\varphi(0)e^{-ik_1x}$. Continuity of $\psi'/m$ gives

$$\frac{\varphi'(0^+)}{m_2}=-\frac{ik_1}{m_1}\varphi(0),
\qquad\text{so}\qquad
\varphi(0)=i\ell\,\varphi'(0^+),\quad \ell=\frac{\hbar}{m_2v_1}.$$

To leading order $v_1=\sqrt{2\Delta E_c/m_1}$, independent of $\varepsilon$ and $\kappa$. On side 2 the thermal wave function varies over the length $\lambda=\hbar/\sqrt{m_2k_BT}$, and

$$\frac{\ell}{\lambda}=\sqrt{\frac{m_1k_BT}{2m_2\Delta E_c}}\ll1 .$$

To leading order the downward step thus acts on the high side as a hard wall: $\varphi(0)\to0$ while $\varphi'(0^+)$ stays finite. The small remaining amplitude carries the flux

$$v_1|\varphi(0)|^2=v_1\ell^2|\varphi'(0^+)|^2=\frac{\hbar^2}{m_2^2v_1}|\varphi'(0^+)|^2 .$$

**Step 3: obtain the thermal average by an image.** At fixed $\kappa$, define the unnormalised density matrix $\rho(x,x')$ as the Boltzmann-weighted sum of $\varphi(x)\varphi^*(x')$ over all waves incident from side 2. In the hard-wall limit these waves form a complete set on $x>0$. With $\beta=1/k_BT$, $\rho$ therefore obeys

$$\frac{\partial\rho}{\partial\beta}=\frac{\hbar^2}{2m_2}\frac{\partial^2\rho}{\partial x^2},\qquad \rho\to\delta(x-x')\ \text{for}\ \beta\to0,\qquad \rho(0,x')=0 .$$

This is a diffusion equation with an absorbing wall. A negative image source at $-x'$ satisfies the wall condition, so

$$\rho(x,x')=\nu\left[e^{-a(x-x')^2}-e^{-a(x+x')^2}\right],\quad
a=\frac{m_2k_BT}{2\hbar^2},\quad \nu=\sqrt{\frac{m_2k_BT}{2\pi\hbar^2}} .$$

Far from the wall $\rho(x,x)\to\nu$, which is the bulk density in the same normalisation. At the wall, source and image each contribute $2a\nu$ to the mixed derivative:

$$\left.\frac{\partial^2\rho}{\partial x\,\partial x'}\right|_{x=x'=0}=4a\nu .$$

This derivative is the thermal sum of $|\varphi'(0^+)|^2$.

**Step 4: the capture velocity.** The flux down the step is

$$\frac{\hbar^2}{m_2^2v_1}\,4a\nu=\nu\,\frac{2k_BT}{m_2v_1}.$$

Each electron density $\nu$ thus drains with the effective velocity $2k_BT/(m_2v_1)$. If every arriving electron were transmitted, the flux would be the Maxwell flux $\nu\sqrt{k_BT/2\pi m_2}$. The ratio is

$$\langle D\rangle=\frac{2k_BT}{m_2v_1}\sqrt{\frac{2\pi m_2}{k_BT}}
=2\sqrt{\frac{2\pi k_BT}{m_2v_1^2}}
=2\sqrt{\frac{\pi m_1k_BT}{m_2\Delta E_c}} .$$

**Step 5: the current.** Summing over spin and $\kappa$ replaces $\nu$ by the bulk density on side 2,

$$n_2=2\left(\frac{m_2k_BT}{2\pi\hbar^2}\right)^{3/2}e^{-\Phi/k_BT}.$$

By detailed balance the emission current is

$$J=q\,n_2\,\frac{2k_BT}{m_2v_1}
=\frac{q\sqrt{m_1m_2}}{\pi^{3/2}\hbar^3\sqrt{\Delta E_c}}\,(k_BT)^{5/2}\,e^{-\Phi/k_BT},$$

in agreement with Route 1. Here the exponent $5/2$ has a different reading: $3/2$ comes from the density of thermally accessible states and $1$ from the capture velocity.

## What each route assumes

Both routes use the abrupt step, flat parabolic bands, conserved $\kappa$, continuity of $\psi$ and $\psi'/m$, Boltzmann occupation above the step, and $k_BT\ll\Delta E_c$ at fixed mass ratio.

| | Route 1 | Route 2 |
|---|---|---|
| Thermal input | Occupation of the states incident from side 1 | Equilibrium of both sides, then detailed balance |
| Quantum input | Transmission probability at each energy | Boundary condition and hard-wall density matrix |
| Use of the high step | Expansion of $D$ in $s$ | $\ell\ll\lambda$ |
| Order obtained | Leading order, extendable through the full $D$ | Leading order |

Route 2 gives the emission current away from equilibrium as well, provided that the states incident from side 1 keep the same occupation: in this coherent model their contribution does not depend on how side 2 is filled.

## Numbers for a GaN/AlN model

The compiled band gaps are 3.44 eV for GaN (Wing, 2021) and 6.015 eV for AlN (Feneberg, 2010). The model assigns an assumed fraction 0.7 of their difference to the conduction band, which gives $\Delta E_c=$ 1.80 eV. The assumed effective masses are $m_1=$ 0.2 and $m_2=$ 0.3 free-electron masses. At 300 K, $k_BT=$ 25.9 meV and $\theta=k_BT/\Delta E_c=$ 0.0143. The lengths of Route 2 are $\ell=$ 0.217 nm and $\lambda=$ 3.13 nm.

The leading-order transmission is $\langle D\rangle=$ 0.347. Route 1 also supplies the next term. Expanding $D=4s-8s^2+\dots$ and using $s^2\simeq m_1\varepsilon/(m_2\Delta E_c)$, whose thermal mean is $\mu\theta$ with $\mu=m_1/m_2$, gives

$$\langle D\rangle=2\sqrt{\pi\mu\theta}-8\mu\theta+O(\theta^{3/2}).$$

The corrections to $v_1$ are of relative order $\theta$ and enter only in the last term. The full average of the model, with $u=\varepsilon/k_BT$ and $w=\varepsilon_\parallel/k_BT$, is

$$\langle D\rangle=\int_0^\infty\!\!dw\int_0^\infty\!\!du\,e^{-u-w}\frac{4s}{(1+s)^2},\qquad
s=\sqrt{\frac{\mu\theta u}{1+\theta\left[u+w(1-1/\mu)\right]}} ,$$

taken over propagating states.

| Form of $\langle D\rangle$ | Value |
|---|---|
| Leading order | 0.347 |
| Two terms | 0.270 |
| Full average | 0.281 |

The leading term lies above the full average, and the two-term form lies within 5 percent of it. In this model more than half of the electron flux that could classically pass the step is reflected.

The Richardson constant of the high side is $A_2=$ 36.1 A cm⁻² K⁻². The leading-order emission prefactor, without the factor $e^{-\Phi/k_BT}$, is 1.12 × 10⁶ A cm⁻². Between 300 K and 400 K it grows by the factor 2.05, whereas a $T^2$ law would give 1.78.

The extra half power also shifts a barrier extracted from a plot of $\ln(J/T^2)$ against $1/k_BT$. For a temperature-independent $\Phi$, the leading-order current gives

$$-\frac{d\ln(J/T^2)}{d(1/k_BT)}=\Phi+\frac{k_BT}{2}.$$

The apparent barrier exceeds $\Phi$ by 12.9 meV at 300 K. Plotting $\ln(J/T^{5/2})$ instead removes this shift at leading order.